# When the fluorine-to-argon emission ratio tracks relative fluorine density: a numerical check

```python
"""
Actinometry: when does the F/Ar emission ratio follow n_F/n_Ar?
Result under test:
  R = C (n_F/n_Ar) (k_F/k_Ar) (1 + d_P)/(1 + d_m)
k_F, k_Ar : direct electron-impact excitation rate coefficients (cm3/s)
d_P : dissociative excitation of the parent gas / direct F excitation
d_m : stepwise excitation via Ar metastables / direct Ar excitation
For Maxwellian electrons at temperature T (eV), k_F/k_Ar is constant over
an interval of T only if the two cross sections are proportional.
Model cross section: Q (1 - E/eps) above threshold E, which gives
k = Q * (mean speed) * exp(-E/T).
"""
from math import comb, exp, gamma, log, pi, sqrt
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough typical thresholds (eV) and round model amplitudes (cm2)
E_F, E_AR, E_META, BOND = 14.75, 13.48, 11.55, 4.0
E_STEP, E_PARENT = E_AR - E_META, E_F + BOND
Q_F, Q_AR, Q_PARENT = 1.0e-17, 1.5e-17, 1.0e-18
Q_META, Q_STEP = 3.0e-17, 1.5e-16
# Round loss parameters
A_AR, A_F = 4.5e7, 3.5e7             # radiative decay, 1/s
K_QUENCH_META, K_MIX = 2e-10, 2e-7   # metastable loss, cm3/s
WALL_LOSS = 1e3                     # metastable wall loss, 1/s
K_QUENCH_UPPER = 5e-10              # upper-level quenching, cm3/s
PRESSURE_MTORR, T_GAS, X_AR = 20.0, 400.0, 0.05
n_gas = PRESSURE_MTORR * 1e-3 * sc.torr / (sc.k * T_GAS) * 1e-6


def rising(eps, E):
    return 1 - E / eps


def falling(eps, E):
    return (1 - E / eps) * E / eps


def rate_quadrature(Q, E, T, shape=rising):
    """Average of sigma*v over the Maxwellian speed distribution."""
    v_thermal = 100 * sqrt(2 * sc.e * T / sc.m_e)
    integral = quad(lambda w: shape(T * w * w, E) * w**3 * exp(-w * w),
                    sqrt(E / T), sqrt(E / T + 60), epsabs=0,
                    epsrel=1e-10, limit=200)[0]
    return Q * v_thermal * 4 / sqrt(pi) * integral


def mean_speed(T):
    return 100 * sqrt(8 * sc.e * T / (pi * sc.m_e))


def rate_closed(Q, E, T):
    return Q * mean_speed(T) * exp(-E / T)


def mean_exciting_energy(E, T, shape):
    def moment(power):
        return quad(lambda e: e**power * shape(e, E) * exp(-(e - E) / T),
                    E, E + 60 * T, epsabs=0, epsrel=1e-10, limit=200)[0]
    return moment(2) / moment(1)


# Closed rate coefficient against the speed average
for Q, E in ((Q_F, E_F), (Q_AR, E_AR), (Q_STEP, E_STEP),
             (Q_PARENT, E_PARENT), (Q_META, E_META)):
    for T in (2.0, 3.0, 5.0):
        assert abs(rate_quadrature(Q, E, T) / rate_closed(Q, E, T) - 1) < 1e-7

# Temperature sensitivity against a finite difference
step = 1e-3
for shape in (rising, falling):
    for T in (2.0, 3.0, 5.0):
        slope = (log(rate_quadrature(1, E_F, T * exp(step), shape))
                 - log(rate_quadrature(1, E_F, T * exp(-step), shape))) / (2 * step)
        predicted = mean_exciting_energy(E_F, T, shape) / T - 1.5
        assert abs(slope - predicted) < 1e-4

# Non-proportional pair whose ratio is stationary at a single temperature
def log_ratio_mixed(T):
    return log(rate_quadrature(1, E_F, T, falling)
               / rate_quadrature(1, E_AR, T, rising))


T_equal = brentq(lambda T: mean_exciting_energy(E_F, T, falling)
                 - mean_exciting_energy(E_AR, T, rising), 2.0, 8.0)
T_peak = minimize_scalar(lambda T: -log_ratio_mixed(T), bounds=(2.0, 8.0),
                         method="bounded", options={"xatol": 1e-6}).x
assert abs(T_equal - T_peak) < 1e-2   # a flat maximum limits the search
mixed_at_2 = exp(log_ratio_mixed(2.0) - log_ratio_mixed(T_equal))
assert mixed_at_2 < 0.97

# Uniqueness: the size of D = eps*(sigma_F - c*sigma_Ar), rebuilt from
# rate information alone, must equal its size computed from cross sections
mp.mp.dps = 160
s_first, s_step = 0.2, 0.05           # 1/eV
c_trial = exp(-(E_F - E_AR) / 3.0)    # rate ratio at 3 eV for equal Q
L_MAX = 120


def transform(E, s):
    return mp.exp(-mp.mpf(E) * s) / s**2


moments = []
for n in range(L_MAX + 1):
    s = mp.mpf(s_first) + n * mp.mpf(s_step)
    moments.append(transform(E_F, s) - mp.mpf(c_trial) * transform(E_AR, s))
partial_sums, total = [], mp.mpf(0)
for l in range(L_MAX + 1):
    a_l = mp.fsum((-1)**(l + k) * comb(l, k) * comb(l + k, k) * moments[k]
                  for k in range(l + 1))
    total += (2 * l + 1) * a_l**2
    partial_sums.append(float(total))


def squared_difference(e):
    D = max(e - E_F, 0) - c_trial * max(e - E_AR, 0)
    return D * D * exp(-(2 * s_first - s_step) * e) / s_step


norm_direct = sum(quad(squared_difference, lo, hi, epsabs=0, epsrel=1e-10,
                       limit=200)[0]
                  for lo, hi in ((E_AR, E_F), (E_F, 40.0), (40.0, 150.0)))
recovered_30 = partial_sums[30] / norm_direct
recovered_all = partial_sums[L_MAX] / norm_direct
# The kinks at threshold make the series converge only algebraically
assert abs(recovered_all - 1) < 5e-3


# Two process states: T (eV), n_e (cm-3), F fraction, parent fraction
states = ((3.0, 1e11, 0.05, 0.60), (3.5, 2e11, 0.20, 0.30))


def metastable_loss(n_e, x_parent):
    return WALL_LOSS + K_QUENCH_META * x_parent * n_gas + K_MIX * n_e


def stepwise(T, n_e, x_parent):
    k_step = rate_closed(Q_STEP, E_STEP, T)
    x_meta = (n_e * rate_closed(Q_META, E_META, T)
              / (metastable_loss(n_e, x_parent) + n_e * k_step))
    return x_meta, x_meta * k_step / rate_closed(Q_AR, E_AR, T)


def ratio_formula(T, n_e, x_F, x_parent):
    k_ratio = rate_closed(Q_F, E_F, T) / rate_closed(Q_AR, E_AR, T)
    d_P = (x_parent * rate_closed(Q_PARENT, E_PARENT, T)
           / (x_F * rate_closed(Q_F, E_F, T)))
    x_meta, d_m = stepwise(T, n_e, x_parent)
    return x_F / X_AR * k_ratio * (1 + d_P) / (1 + d_m), k_ratio, d_P, d_m, x_meta


def ratio_full(T, n_e, x_F, x_parent):
    """Ar ground, metastable and upper level from the full rate matrix,
    including electron de-excitation of the upper level (weights 5 and 1)."""
    up_meta = n_e * rate_quadrature(Q_META, E_META, T)
    up_direct = n_e * rate_quadrature(Q_AR, E_AR, T)
    up_step = n_e * rate_quadrature(Q_STEP, E_STEP, T)
    down_step = up_step * 5 * exp(E_STEP / T)
    loss = metastable_loss(n_e, x_parent)
    matrix = np.array([[1.0, 1.0, 1.0],
                       [up_meta, -(loss + up_step), down_step],
                       [up_direct, up_step, -(A_AR + down_step)]])
    population = np.linalg.solve(matrix, np.array([1.0, 0.0, 0.0]))
    argon_photons = X_AR * population[2] * A_AR
    fluorine_photons = n_e * (x_F * rate_quadrature(Q_F, E_F, T)
                              + x_parent * rate_quadrature(Q_PARENT, E_PARENT, T))
    return fluorine_photons / argon_photons


results = [ratio_formula(*state) for state in states]
full = [ratio_full(*state) for state in states]
for result, reference in zip(results, full):
    assert abs(result[0] / reference - 1) < 2e-3  # neglected de-excitation and ground-state depletion

true_change = states[1][2] / states[0][2]
inferred_change = full[1] / full[0]
factor_k = results[1][1] / results[0][1]
factor_P = (1 + results[1][2]) / (1 + results[0][2])
factor_m = (1 + results[0][3]) / (1 + results[1][3])
assert abs(true_change * factor_k * factor_P * factor_m / inferred_change - 1) < 3e-3

# Stepwise share: exponentials cancel, leaving the mean electron speed
share_errors = []
for T in (2.0, 3.0, 5.0):
    k_m, k_s, k_d = (rate_quadrature(Q, E, T) for Q, E in
                     ((Q_META, E_META), (Q_STEP, E_STEP), (Q_AR, E_AR)))
    loss = metastable_loss(1e11, 0.60)
    share = 1e11 * k_m / (loss + 1e11 * k_s) * k_s / k_d
    simple = 1e11 * mean_speed(T) * Q_META * Q_STEP / (Q_AR * loss)
    share_errors.append(abs(simple / share - 1))
assert max(share_errors) < 0.03       # neglected pumping out of the metastable
share_2, share_5 = stepwise(2.0, 1e11, 0.60)[1], stepwise(5.0, 1e11, 0.60)[1]
direct_growth = rate_closed(Q_AR, E_AR, 5.0) / rate_closed(Q_AR, E_AR, 2.0)


# Sizes of neglected effects
def ratio_falling(T):
    return rate_quadrature(Q_F, E_F, T, falling) / rate_quadrature(Q_AR, E_AR, T, falling)


def ratio_druyvesteyn(T):
    a = (gamma(1.25) / gamma(0.75) / (1.5 * T))**2

    def weight(Q, E):
        return quad(lambda e: Q * (e - E) * exp(-a * (e * e - E_AR**2)),
                    E, E + 80, epsabs=0, epsrel=1e-9, limit=200)[0]
    return weight(Q_F, E_F) / weight(Q_AR, E_AR)


T1, T2 = states[0][0], states[1][0]
drift_falling = ratio_falling(T2) / ratio_falling(T1)
drift_druy = ratio_druyvesteyn(T2) / ratio_druyvesteyn(T1)
floor = (states[0][3] * rate_closed(Q_PARENT, E_PARENT, T1)
         / rate_closed(Q_F, E_F, T1))
drift_2_5 = (rate_quadrature(Q_F, E_F, 5.0) / rate_quadrature(Q_AR, E_AR, 5.0)
             / (rate_quadrature(Q_F, E_F, 2.0) / rate_quadrature(Q_AR, E_AR, 2.0)))

print(f"Thresholds F, Ar (rough): {E_F:.2f}, {E_AR:.2f} eV")
print(f"Metastable energy, bond energy (rough): {E_META:.2f}, {BOND:.1f} eV")
print(f"Q_F, Q_Ar, Q_parent: {Q_F:.1e}, {Q_AR:.1e}, {Q_PARENT:.1e} cm2")
print(f"Q_gm, Q_mu: {Q_META:.1e}, {Q_STEP:.1e} cm2")
print(f"Pressure, gas temperature: {PRESSURE_MTORR:.0f} mTorr, {T_GAS:.0f} K")
print(f"Gas density: {n_gas:.3e} cm-3; argon fraction {X_AR:.2f}")
print(f"Metastable quenching, mixing: {K_QUENCH_META:.1e}, {K_MIX:.1e} cm3/s")
print(f"Metastable wall loss: {WALL_LOSS:.1e} 1/s")
print(f"Radiative decay Ar, F: {A_AR:.1e}, {A_F:.1e} 1/s")
for i, (state, result) in enumerate(zip(states, results), 1):
    T, n_e, x_F, x_P = state
    print(f"State {i}: T {T:.1f} eV, n_e {n_e:.1e} cm-3, F {x_F:.2f}, SF6 {x_P:.2f}")
    print(f"  k_F, k_Ar: {rate_closed(Q_F, E_F, T):.3e}, "
          f"{rate_closed(Q_AR, E_AR, T):.3e} cm3/s")
    print(f"  k_F/k_Ar: {result[1]:.4f}")
    print(f"  metastable loss: {metastable_loss(n_e, x_P):.3e} 1/s")
    print(f"  metastable fraction of argon: {result[4]:.3e}")
    print(f"  parent share d_P: {result[2]:.4f}")
    print(f"  stepwise share d_m: {result[3]:.4f}")
    print(f"  line ratio R/C, formula: {result[0]:.4f}")
    print(f"  line ratio R/C, rate matrix: {full[i - 1]:.4f}")
print(f"True change of n_F/n_Ar: {true_change:.3f}")
print(f"Excitation factor: {factor_k:.4f}")
print(f"Parent factor: {factor_P:.4f}")
print(f"Metastable factor: {factor_m:.4f}")
print(f"Inferred change of n_F/n_Ar: {inferred_change:.3f}")
print(f"Error of inferred change: {100 * (inferred_change / true_change - 1):.1f} %")
print(f"Apparent F fraction with no F atoms, state 1: {floor:.4f}")
print(f"k_F/k_Ar growth from 2 to 5 eV: {drift_2_5:.3f}")
print(f"k_Ar growth from 2 to 5 eV: {direct_growth:.1f}")
print(f"d_m at 2 and 5 eV, state 1 gas and n_e: {share_2:.4f}, {share_5:.4f}")
print(f"Largest error of simple d_m: {100 * max(share_errors):.2f} %")
print(f"Log slope of k_F/k_Ar at 3 eV: {(E_F - E_AR) / 3.0:.4f}")
print(f"Mixed-shape pair, stationary temperature: {T_equal:.3f} eV")
print(f"Mixed-shape ratio at 2 eV / its maximum: {mixed_at_2:.4f}")
print(f"Uniqueness test, trial constant c (equal Q): {c_trial:.4f}")
print(f"Norm recovered up to order 30: {recovered_30:.5f}")
print(f"Norm recovered up to order {L_MAX}: {recovered_all:.5f}")
print(f"Excitation factor, falling cross sections: {drift_falling:.4f}")
print(f"Excitation factor, Druyvesteyn electrons: {drift_druy:.4f}")
print(f"Upper-level quenching coefficient: {K_QUENCH_UPPER:.1e} cm3/s")
print(f"Quenching/radiation, Ar: {100 * K_QUENCH_UPPER * n_gas / A_AR:.2f} %")
print(f"Quenching/radiation, F: {100 * K_QUENCH_UPPER * n_gas / A_F:.2f} %")
print(f"Density change, gas 400 to 500 K: {100 * (T_GAS / 500.0 - 1):.1f} %")
print("verified")
```

It prints:

```
Thresholds F, Ar (rough): 14.75, 13.48 eV
Metastable energy, bond energy (rough): 11.55, 4.0 eV
Q_F, Q_Ar, Q_parent: 1.0e-17, 1.5e-17, 1.0e-18 cm2
Q_gm, Q_mu: 3.0e-17, 1.5e-16 cm2
Pressure, gas temperature: 20 mTorr, 400 K
Gas density: 4.828e+14 cm-3; argon fraction 0.05
Metastable quenching, mixing: 2.0e-10, 2.0e-07 cm3/s
Metastable wall loss: 1.0e+03 1/s
Radiative decay Ar, F: 4.5e+07, 3.5e+07 1/s
State 1: T 3.0 eV, n_e 1.0e+11 cm-3, F 0.05, SF6 0.60
  k_F, k_Ar: 8.489e-12, 1.944e-11 cm3/s
  k_F/k_Ar: 0.4366
  metastable loss: 7.894e+04 1/s
  metastable fraction of argon: 9.267e-05
  parent share d_P: 0.3163
  stepwise share d_m: 0.0435
  line ratio R/C, formula: 0.5507
  line ratio R/C, rate matrix: 0.5508
State 2: T 3.5 eV, n_e 2.0e+11 cm-3, F 0.20, SF6 0.30
  k_F, k_Ar: 1.851e-11, 3.991e-11 cm3/s
  k_F/k_Ar: 0.4638
  metastable loss: 6.997e+04 1/s
  metastable fraction of argon: 3.841e-04
  parent share d_P: 0.0478
  stepwise share d_m: 0.1041
  line ratio R/C, formula: 1.7606
  line ratio R/C, rate matrix: 1.7619
True change of n_F/n_Ar: 4.000
Excitation factor: 1.0623
Parent factor: 0.7960
Metastable factor: 0.9451
Inferred change of n_F/n_Ar: 3.199
Error of inferred change: -20.0 %
Apparent F fraction with no F atoms, state 1: 0.0158
k_F/k_Ar growth from 2 to 5 eV: 1.464
k_Ar growth from 2 to 5 eV: 90.2
d_m at 2 and 5 eV, state 1 gas and n_e: 0.0357, 0.0558
Largest error of simple d_m: 1.93 %
Log slope of k_F/k_Ar at 3 eV: 0.4233
Mixed-shape pair, stationary temperature: 4.270 eV
Mixed-shape ratio at 2 eV / its maximum: 0.8547
Uniqueness test, trial constant c (equal Q): 0.6549
Norm recovered up to order 30: 0.97377
Norm recovered up to order 120: 0.99967
Excitation factor, falling cross sections: 1.0647
Excitation factor, Druyvesteyn electrons: 1.3023
Upper-level quenching coefficient: 5.0e-10 cm3/s
Quenching/radiation, Ar: 0.54 %
Quenching/radiation, F: 0.69 %
Density change, gas 400 to 500 K: -20.0 %
verified
```
